# Choosing the angular sampling for the Casimir length of a wire

## The decision

A phonon calculation supplies heat capacities and group velocities. To obtain the thermal conductivity of a nanowire, a transport module must also find how far phonons travel between its walls. If it does so by random ray tracing, one has to choose how the ray directions are drawn and how many rays are used.

For a long wire with diffuse walls, draw the polar angle \(\theta\) from the wire axis uniformly on \((0,\pi)\) and weight each ray by \((\pi/2)\sin\theta\). Isotropic directions have the same mean but infinite variance, so the sample variance used in the usual standard error never settles to a finite limit. The weighted rule has finite variance, and its ray count can be fixed beforehand.

This guide concerns random directions, not regular meshes of phonon wave vectors. The basic model is an infinitely long, straight wire of uniform convex cross-section \(S\). The phonon speed \(v\) is isotropic, the walls are fully diffuse, and there is no scattering inside. Lengths are in nanometres.

## What is averaged

The Casimir length \(\Lambda\) is defined by

\[
\kappa=\frac{Cv\Lambda}{3},
\]

where \(\kappa\) is the conductivity and \(C\) the heat capacity per volume. Let the temperature have a uniform gradient \(T'\) along the axis \(z\). Write the occupation of a mode as \(n_0(T(z))+g\), with \(n_0\) the local equilibrium occupation. To first order in \(T'\), the stationary Boltzmann equation along a ray with path coordinate \(s\) is

\[
v\frac{dg}{ds}=-v\cos\theta\,\frac{\partial n_0}{\partial T}T'.
\]

A diffuse wall emits phonons with the same occupation in every direction. The incident \(g\) is odd in \(\cos\theta\), so it brings no net energy to the wall, and the emitted phonons have \(g=0\). Integrating from the wall over a path \(\ell\) gives

\[
g=-\ell\cos\theta\,\frac{\partial n_0}{\partial T}T'.
\]

The heat flux sums \(\hbar\omega\,v\cos\theta\,g\) over modes, and \(\sum\hbar\omega\,\partial n_0/\partial T=C\) per volume. Hence \(\kappa=Cv\langle\cos^2\theta\,\ell\rangle\), and

\[
\Lambda=3\langle\cos^2\theta\,\ell\rangle .
\]

The average is over points uniform in \(S\) and isotropic directions. The path runs backwards to the wall, but reversing every direction leaves the average unchanged, so rays may be traced forwards.

Let \(d=\ell\sin\theta\) be the path projected on the cross-section. It depends on the starting point and the azimuth \(\varphi\), not on \(\theta\). The isotropic density of \(\theta\) is \(\tfrac12\sin\theta\), so

\[
\Lambda=3\langle d\rangle\,\frac12\int_0^\pi\sin\theta\,\frac{\cos^2\theta}{\sin\theta}\,d\theta
=\frac{3\pi}{4}\langle d\rangle .
\]

### Circular wire

For radius \(R\), fix a direction in the cross-section. A chord at distance \(h\) from the centre has length \(c=2\sqrt{R^2-h^2}\), and integrating \(d\) along it gives \(c^2/2\). Thus

\[
\langle d\rangle=\frac{1}{\pi R^2}\int_{-R}^{R}2(R^2-h^2)\,dh=\frac{8R}{3\pi},
\qquad \Lambda=2R.
\]

A random walk between wall collisions gives an independent check. Its diffusivity is \(\langle z^2\rangle/(2\langle\ell\rangle/v)\), and \(\kappa\) is \(C\) times this, so \(\Lambda=3\langle z^2\rangle/(2\langle\ell\rangle)\). Successive axial steps are uncorrelated because diffuse emission is symmetric in \(z\). Let \(\alpha\) be the angle, in the cross-section, between the ray and the wall normal. Lambert emission has density \(\sin^2\theta\cos\alpha/\pi\) in \((\theta,\alpha)\), and the path is \(2R\cos\alpha/\sin\theta\). Therefore

\[
\langle\ell\rangle=\frac{2R}{\pi}\int_0^\pi\!\sin\theta\,d\theta\int_{-\pi/2}^{\pi/2}\!\cos^2\alpha\,d\alpha=2R,
\]
\[
\langle z^2\rangle=\frac{4R^2}{\pi}\int_0^\pi\!\cos^2\theta\,d\theta\int_{-\pi/2}^{\pi/2}\!\cos^3\alpha\,d\alpha=\frac{8R^2}{3}.
\]

Again \(\Lambda=2R\).

### Rectangular wire

In polar coordinates about a starting point, \(\int d\,d\varphi=\int dS'/|\mathbf r-\mathbf r'|\), because \(dS'=\rho\,d\rho\,d\varphi\). Hence

\[
\Lambda=\frac{3}{8S}\iint\frac{dS\,dS'}{|\mathbf r-\mathbf r'|}.
\]

For sides \(a,b\) and diagonal \(D=\sqrt{a^2+b^2}\), use the coordinate differences \(u,w\). The double integral is \(4I\), with

\[
I=\int_0^a\!\!\int_0^b\frac{(a-u)(b-w)}{\sqrt{u^2+w^2}}\,dw\,du
=abJ_0-bJ_u-aJ_w+J_{uw}.
\]

The subscript names the factor in the numerator. Direct integration, with one integration by parts for \(J_0\), gives

\[
\begin{aligned}
J_0&=a\,\mathrm{asinh}(b/a)+b\,\mathrm{asinh}(a/b),\\
J_u&=\tfrac12[bD+a^2\mathrm{asinh}(b/a)-b^2],\\
J_w&=\tfrac12[aD+b^2\mathrm{asinh}(a/b)-a^2],\\
J_{uw}&=\tfrac13(D^3-a^3-b^3).
\end{aligned}
\]

The terms in \(D\) from \(J_u\) and \(J_w\) add to \(-D^3/2\), so \(I=\tfrac12abJ_0+(a^3+b^3-D^3)/6\). Since \(\Lambda=3I/(2ab)\),

\[
\Lambda=\frac34J_0+\frac{a^3+b^3-D^3}{4ab}.
\]

## Why isotropic sampling has infinite variance

The isotropic estimator is \(X=3\cos^2\theta\,d/\sin\theta\). Its second moment needs \(\langle d^2\rangle\). From an interior point of a convex section the whole area is visible, so \(\tfrac12\int d^2d\varphi=S\). Dividing by \(\pi\) gives

\[
\langle d^2\rangle=\frac{S}{\pi}.
\]

For a non-convex section the visible area is at most \(S\), and this value becomes an upper bound.

Exclude rays within \(\theta_c\) of either axial direction, and put \(\mu=\cos\theta\), \(m=\cos\theta_c\). The two hemispheres contribute equally:

\[
E[X^2]_{\theta_c}=\frac{9S}{\pi}\int_0^m\frac{\mu^4}{1-\mu^2}\,d\mu
=\frac{9S}{\pi}\left(\operatorname{artanh}m-m-\frac{m^3}{3}\right),
\]

because \(\mu^4/(1-\mu^2)=1/(1-\mu^2)-1-\mu^2\). For small \(\theta_c\), \(\operatorname{artanh}m\simeq\ln(2/\theta_c)\). The second moment grows without limit, by \((9S/\pi)\ln10\) for each tenfold reduction of the cone.

The near-axial rays cannot simply be dropped. Contributions to the mean have density proportional to \(\cos^2\theta\), so the excluded cones carry the fraction

\[
\frac{\int_0^{\theta_c}\cos^2\theta\,d\theta}{\pi/4}
=\frac2\pi(\theta_c+\sin\theta_c\cos\theta_c).
\]

At \(5^\circ\) they contain 0.38% of isotropic rays but 11.1% of the mean.

### What a finite run does

The isotropic mean still converges, but with rare large jumps. Near the axis, \(X>x\) means \(\theta<3d/x\). The two cones have probability \(\theta^2/2\), so

\[
P(X>x)\simeq\frac{A}{x^2},\qquad A=\frac{9\langle d^2\rangle}{2}=\frac{9S}{2\pi}.
\]

To estimate the typical error of \(N\) rays, keep values below a cut-off \(a\) and choose \(a\) equal to the standard deviation of their sum:

\[
a^2=N\,V(a),\qquad V(a)\simeq E[X^2;X<a]-\Lambda^2 .
\]

The tail gives \(V(a)\simeq2A\ln a\) at leading order, with \(a\) in units of the wire size. Since \(a\) grows as \(\sqrt N\) up to logarithms, \(V\simeq A\ln N\). The error of the mean is then

\[
\frac aN\simeq\sqrt{\frac{A\ln N}{N}} .
\]

The expected number of omitted rays is \(NA/a^2=A/V\simeq1/\ln N\). Their mean contribution to the sum is \(2NA/a\), which is \(2A/V\simeq2/\ln N\) relative to \(a\). Both vanish, but slowly, so this is an estimate of size at practical \(N\).

For a circular wire the constant beside the logarithm can be found. At fixed \(d\) the cut-off is \(\theta_c=3d/x\), which gives \(9d^2[\ln(2x/3d)-4/3]\). Set \(R=1\) to average \(d^2\ln d\). From \(\int_0^d2\rho\ln\rho\,d\rho=d^2\ln d-d^2/2\),

\[
\langle d^2\ln d\rangle=\frac12+\frac1\pi\left\langle\int\ln|\mathbf r-\mathbf r'|\,dS'\right\rangle .
\]

The inner integral has Laplacian \(2\pi\) and vanishes at \(r=1\), so it equals \(\pi(r^2-1)/2\). With \(\langle r^2\rangle=1/2\) the result is \(1/2-1/4=1/4\). Restoring \(R\),

\[
E[X^2;X<x]\simeq9R^2\left[\ln\frac{2x}{3R}-\frac{19}{12}\right].
\]

## What the sine weight changes

Uniform sampling has density \(1/\pi\). The weight is the isotropic density divided by this, \((\pi/2)\sin\theta\). The estimator becomes

\[
Y=\frac\pi2\sin\theta\;\frac{3\cos^2\theta\,d}{\sin\theta}
=\frac{3\pi}{2}\cos^2\theta\,d .
\]

The singular factor has cancelled, and \(Y\) is bounded by \(3\pi/2\) times the largest chord of the section. The uniform average of \(\cos^2\theta\) is \(1/2\), so \(E[Y]=(3\pi/4)\langle d\rangle=\Lambda\). The average of \(\cos^4\theta\) is \(3/8\), so

\[
\operatorname{Var}Y=\frac{9\pi^2}{4}\,\frac38\,\frac S\pi-\Lambda^2
=\frac{27\pi S}{32}-\Lambda^2 .
\]

More rays are drawn near the axis, each with a small weight. Without the weight, uniform \(\theta\) would give no finite mean, because \(\int_0^\pi(\cos^2\theta/\sin\theta)\,d\theta\) diverges.

A density \((2/\pi)\cos^2\theta\) does better. Its weight is \(\pi\sin\theta/(4\cos^2\theta)\), which leaves the estimator \((3\pi/4)d\) with variance

\[
\frac{9\pi^2}{16}\,\frac S\pi-\Lambda^2=\frac{9\pi S}{16}-\Lambda^2 .
\]

No \(\theta\) density independent of position and azimuth can improve on this. By the Cauchy–Schwarz inequality the second moment is at least \(\langle d^2\rangle\) times the square of the angular integral, and here it equals that value. In the basic model \(\theta\) then need not be sampled at all. When bulk scattering or angle-dependent specularity breaks the \(1/\sin\theta\) dependence of the path, \(\theta\) must be sampled again, and either rule can be used.

## Worked example: a BaTiO3 nanowire at 10 K

Take a single-domain wire of diameter 100 nm, so \(R=50\) nm and \(\Lambda=100\) nm. Ten million weighted rays give \(99.99\pm0.03\) nm.

Here \(S/\pi=R^2=2500\) nm². The uniform-angle variance is

\[
\frac{27\pi^2}{32}(2500)-100^2\simeq10{,}819\ \text{nm}^2,
\]

a standard deviation of 104 nm per ray. For relative standard error \(\varepsilon\), the count is \(N=1.08/\varepsilon^2\): about 11,000 rays for 1% and 1.08 million for 0.1%. Cosine-squared sampling has variance 3879 nm² and needs 2.8 times fewer.

For isotropic rays, the second moment outside the cone minus \(\Lambda^2\) is 79,214 nm² at \(\theta_c=0.01\), 131,020 at 0.001 and 182,830 at 0.0001. Each step adds about 51,800 nm², as \(9(2500)\ln10\) requires. The tail formula gives \(P(X>2500\ \text{nm})=0.00180\), and tracing gives 0.00178.

Repeated runs show the practical cost. The spread below is the interquartile width divided by 1.349, which equals the standard deviation for a Gaussian.

| Rays per run | Isotropic | Uniform, weighted |
|---|---:|---:|
| 100 | 23.1 nm | 10.4 nm |
| 10,000 | 3.18 nm | 1.06 nm |

At 10,000 rays the squared ratio is 9 in these 1000 runs and closer to 10 in larger samples, so the weighted rule needs roughly one tenth as many rays for the same spread. The spread also leaves out a skew: the median isotropic run gives about 94 nm at 100 rays and 99.5 nm at 10,000. From 100 to 10,000 rays, \(N\) times the squared spread grows by 1.89 for isotropic sampling and by 1.04 for weighted sampling. The second factor is compatible with one, given the scatter of the quartiles over 1000 runs. The truncation estimate for 10,000 isotropic rays is 2.98 nm, 6% below the observed spread, which is itself uncertain by about 4%.

A 150 nm by 60 nm rectangle gives 100.63 nm from the formula and \(100.68\pm0.12\) nm from one million weighted rays. Its variance is 13,731 nm², so 0.1% requires about 1.36 million rays.

For the conductivity, take rough longitudinal and transverse speeds of 6000 and 3400 m/s. A low-temperature acoustic branch has heat capacity

\[
C_i=\frac{2\pi^2}{15}k_B\left(\frac{k_BT}{\hbar v_i}\right)^3 .
\]

The total is 2263 J/(m³ K). The longitudinal branch holds \((3400/6000)^3=0.182\) of the capacity of one transverse branch. The capacity-weighted speed is therefore \((2\times3400+0.182\times6000)/2.182\simeq3617\) m/s, and

\[
\kappa=\frac{2263\times3617\times10^{-7}}{3}\simeq0.27\ \text{W/(m K)}.
\]

## When the path law changes

### Bulk scattering

With a bulk mean free path \(L\), the Boltzmann equation gains the term \(-vg/L\), and \(\ell\) becomes \(L(1-e^{-\ell/L})\). This is at most \(L\), so the isotropic variance is finite. It is also at most \(\ell\), so the weighted estimator keeps its earlier bound.

For a rough \(L=2000\) nm, the length falls from 100 to 92.4 nm. The variances are 45,710 nm² for isotropic and 8596 nm² for weighted sampling, a ratio of 5.3. The infinity has gone, but the weight still pays.

### Specular reflection

In a circular wire \(\alpha\) is conserved, and successive chords have equal length \(c=2R\cos\alpha/\sin\theta\). Let a fraction \(p\) reflect specularly, and put \(q=e^{-c/L}\). For a point at distance \(s\) from the last wall, the earlier chords form a geometric series:

\[
\ell_{\rm eff}=L\left[1-e^{-s/L}+\frac{p\,e^{-s/L}(1-q)}{1-pq}\right]
=L\left[1-\frac{(1-p)e^{-s/L}}{1-pq}\right].
\]

As \(L\to\infty\) this tends to \(s+pc/(1-p)\). Averaging \(s\) along the chord gives \((c/2)(1+p)/(1-p)\), so constant \(p<1\) multiplies \(\Lambda\) by \((1+p)/(1-p)\). The dependence on \(1/\sin\theta\) remains, and so does the benefit of the weight.

Specularity that approaches one at grazing incidence is different. A Gaussian wall height of rms value \(\eta\) changes the reflected phase by \(4\pi h\cos\theta_i/\lambda\) for height \(h\), with \(\cos\theta_i=\sin\theta\cos\alpha\). Averaging the amplitude and squaring gives

\[
p=\exp\left[-\left(\frac{4\pi\eta\sin\theta\cos\alpha}{\lambda}\right)^2\right].
\]

Near the axis \(1-p\propto\theta^2\) and \(c\propto1/\theta\), so the path grows as \(\theta^{-3}\). Without bulk scattering the mean contains \(\int\theta\,\theta^{-3}d\theta\), which diverges: no sampling rule can repair it. A finite \(L\) stops the growth where \(\theta^{-3}\sim L/R\) at fixed roughness, so the leading part of \(\Lambda\) scales as \(L^{1/3}\). Raising \(L\) eightfold, from 0.1 to 0.8 m to expose this limit, multiplies \(\Lambda\) by 1.98; the limiting factor is 2.

The transverse heat capacity per unit frequency peaks at \(\hbar\omega=3.83k_BT\), which gives a dominant wavelength of 4.26 nm. With this wavelength and \(\eta=3\) nm, the wire has \(\Lambda=115\) nm at \(L=2000\) nm. A bulk path 100 times longer gives 345 nm in the infinite wire. That path is 200 µm, so in a 10 µm wire the ends would cut the growth first. About half of the 345 nm also comes from \(\theta<\lambda/2R\approx0.04\) rad, where the transverse wavelength exceeds the diameter and rays are not a valid description. This value and the \(L^{1/3}\) law are properties of the model. Here the result depends on the bulk path and the roughness model, whatever the ray count.

## The model beside a real wire

The BaTiO3 inputs are rough values for a low-temperature wire, and 0.27 W/(m K) is a model result. The wavelength is about 1/23 of the diameter, which supports a ray picture except within about 0.04 rad of the axis. Those directions carry 3 to 5% of \(\Lambda\) for diffuse walls or for \(L=2000\) nm. The roughness is comparable with the wavelength, which strains the phase model, so its 25% increase over the bulk-only length is only a rough indication of size. That figure is for a single wavelength; with the same \(L\) and \(\eta\), averaging over the thermal spectrum of all three acoustic branches, with each mode weighted by heat capacity times speed, gives an increase of about 39%. Real BaTiO3 can contain ferroelectric domain walls. If a 300 nm domain spacing acted as the bulk path, \(\Lambda\) would be 72 nm, 28% below the basic result. In a wire 10 µm long, rays within diameter/length \(=0.01\) rad of the axis carry 1.3% of the mean. This is not the whole end correction, because rays that start near an end are also cut short at larger angles.

Elastic anisotropy also matters. For \(\omega^2=v_z^2k_z^2+v_\perp^2k_\perp^2\), scaling the wave vector gives a mode density proportional to \(1/(v_zv_\perp^2)\). The squared axial velocity scales as \(v_z^2\) and the time to the wall as \(1/v_\perp\), so \(\kappa\propto v_z/v_\perp^3\). A 20% higher axial speed at fixed \(v_\perp\) raises \(\kappa\) by 20%.

## Recommended use

- For diffuse walls, use uniform \(\theta\) with the sine weight, or cosine-squared sampling with its own weight.
- In the basic model, set \(N=\operatorname{Var}Y/(\varepsilon\Lambda)^2\) from the variance formula, with a short run for \(\Lambda\) if no closed form exists. Specular reflection changes the variance, which must then be estimated from the rays themselves.
- Do not remove near-axial rays to steady an isotropic run; this biases the mean.
- If specularity depends on angle, include bulk scattering and vary \(L\) and \(\eta\) before adding rays.
- Do not use these formulas if the section varies along the wire. A diffuse wall can then receive net energy from \(g\), so the emitted \(g\) is not zero, and neither \(\Lambda=3\langle\cos^2\theta\,\ell\rangle\) nor the variance formula holds in general.

The numerical output below lists the inputs and results.

## Values computed for the example and the checks

```
INPUTS: rough BaTiO3 nanowire values
Wire diameter: 100 nm
Temperature: 10 K
Longitudinal sound speed: 6000 m/s
Transverse sound speed: 3400 m/s
Bulk mean free path: 2000 nm
Domain-wall spacing: 300 nm
RMS wall roughness: 3 nm
Wire length: 10000 nm
CASIMIR LENGTH AND CONDUCTIVITY
Casimir length, formula: 100 nm
Casimir length, random walk: 100 nm
Casimir length, uniform theta: 99.9936 nm
Its standard error: 0.033 nm
Rays in that average: 10000000
Acoustic heat capacity: 2263 J/(m3 K)
Diffuse-wall conductivity: 0.2729 W/(m K)
VARIANCE
Isotropic variance, cone 0.1 rad cut: 27609 nm2
Isotropic variance, cone 0.01 rad cut: 79214 nm2
Isotropic variance, cone 0.001 rad cut: 1.3102e+05 nm2
Isotropic variance, cone 0.0001 rad cut: 1.8283e+05 nm2
Uniform-theta variance: 10819 nm2
Uniform-theta relative deviation: 1.04
Cosine-squared sampling variance: 3879.1 nm2
Rays for 0.1% error, uniform theta: 1.082e+06
Tail probability above 2500 nm, traced: 0.00178
Tail probability above 2500 nm, formula: 0.0018
Spread of 100-ray runs, isotropic: 23.1 nm
Spread of 10000-ray runs, isotropic: 3.18 nm
Spread of 100-ray runs, uniform: 10.4 nm
Spread of 10000-ray runs, uniform: 1.06 nm
Truncation estimate, 10000 rays: 2.98 nm
Growth of N spread^2, isotropic: 1.89
Growth of N spread^2, uniform: 1.04
Ray share within 5 degrees: 0.381 %
Mean share within 5 degrees: 11.1 %
RECTANGULAR WIRE
First side: 150 nm
Second side: 60 nm
Casimir length, formula: 100.63 nm
Casimir length, traced: 100.68 nm
Traced standard error: 0.12 nm
Uniform-theta variance: 13731 nm2
NEGLECTED EFFECTS
Length with bulk scattering: 92.36 nm
Isotropic variance with bulk: 4.571e+04 nm2
Uniform-theta variance with bulk: 8596 nm2
Length if domain spacing is bulk path: 71.67 nm
Dominant transverse wavelength: 4.26 nm
Length with bulk and specularity: 115.4 nm
Same, bulk path 100 times longer: 345.2 nm
Length growth for 8-fold huge bulk path: 1.98
Mean share at angle below diameter/length: 1.27 %
Conductivity factor, axial speed x 1.2: 1.2
```
